**Four-centre methane release: closed ring against separated orbitals**

The program compares O–H/Al–C exchange through a closed four-orbital ring with exchange that also uses the oxygen lone pair, the empty aluminium orbital, or both. The symbols `a`, `x`, `c` and `y` are the O–H, H–C, C–Al and Al–O coupling magnitudes, `d` sets the site energies, and `t` runs from reactants to products. It asserts that symbolic determinants of the full matrices agree with the derived formulas, in which the loop term −2acxy appears for the ring and is absent once either side is separated. It also asserts the closed energy formulas, and that the fully separated case is never above the ring, on 2000 random parameter sets with a = c. For d = 4 eV and full couplings of 3 eV, the highest rise along the chosen path is 0.427 eV for the ring and zero with both extra orbitals. The separated case stays lower at the midpoint when repulsion, overlap, hybrid coupling, tilted angles, unequal bonds or a linear path are introduced one at a time. The absolute rise depends strongly on the path, so the output is a comparison of mechanisms and not a predicted reaction barrier.

## Numerical verification

```python
# Result under test: exchange of O-H and Al-C bonds for Al-O and C-H bonds is
# hindered by a phase term when each atom uses one orbital (closed ring), and
# that term vanishes when O uses its lone pair or Al its empty orbital, as long as
# sideways O-Al overlap and coupling between orbitals on one atom are neglected.
# Orbitals in order: Oh (O towards H), H, C, Alh (Al towards C), Ale (empty), Ol (lone pair).
# a, x, c, y: positive coupling magnitudes of O-H, H-C, C-Al, Al-O; d: site energy
# (-d on O, +d on Al); u = (cos, sin) of the angle at O, v = the same at Al.
# All model energies are in eV; t runs from 0 (reactants) to 1 (products).
from itertools import combinations
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy import constants as const

SAME, SEPARATE, INVERTED = (1, 0), (0, 1), (-1, 0)
RING, OPEN = (SAME, SAME), (SEPARATE, SEPARATE)
LONE_ONLY, EMPTY_ONLY = (SEPARATE, SAME), (SAME, SEPARATE)
MOBIUS = (INVERTED, SAME)


def entries(a, x, c, y, d, case, g=0):
    u, v = case
    m = [[0] * 6 for _ in range(6)]
    for i, e in zip((0, 3, 4, 5), (-d, d, d, -d)):
        m[i][i] = e
    pairs = [(0, 1, a), (1, 2, x), (2, 3, c), (3, 4, g), (0, 5, g)]
    for i, o in enumerate((0, 5)):
        for j, al in enumerate((3, 4)):
            pairs.append((o, al, y * u[i] * v[j]))
    for i, j, w in pairs:
        m[i][j] = m[j][i] = -w
    return m


def ham(*args, **kw):
    return np.array(entries(*args, **kw), dtype=float)


def energy(h, s=None):
    return 2 * eigh(h, s, eigvals_only=True)[:3].sum()


def gap(h):
    e = np.linalg.eigvalsh(h)
    return e[3] - e[2]


def full_ci(h, u_rep):
    # exact ground energy, 3 up and 3 down electrons, repulsion U(n_up-1/2)(n_dn-1/2)
    strings = list(combinations(range(6), 3))
    index = {s: i for i, s in enumerate(strings)}
    hop = np.zeros((20, 20))
    occ = np.zeros((20, 6))
    for j, s in enumerate(strings):
        occ[j, list(s)] = 1
        for q in s:
            rest = tuple(r for r in s if r != q)
            for p in range(6):
                if p not in rest:
                    sign = (-1) ** (s.index(q) + sum(r < p for r in rest))
                    hop[index[tuple(sorted(rest + (p,)))], j] += sign * h[p, q]
    one = np.eye(20)
    rep = u_rep * ((occ - 0.5) @ (occ - 0.5).T).ravel()
    return np.linalg.eigvalsh(np.kron(hop, one) + np.kron(one, hop) + np.diag(rep))[0]


# Symbolic determinants at zero energy, expanded from the full matrices
a, x, c, y, d = sp.symbols("a x c y d", positive=True)
formulas = {
    RING: -d**2 * ((a*c - x*y)**2 + x**2 * d**2),
    LONE_ONLY: -d**2 * (a**2 * c**2 + x**2 * (d**2 + y**2)),
    EMPTY_ONLY: -d**2 * (a**2 * c**2 + x**2 * (d**2 + y**2)),
    OPEN: -(d**2 + y**2) * (a**2 * c**2 + x**2 * d**2),
    MOBIUS: -d**2 * ((a*c + x*y)**2 + x**2 * d**2)}
for case, formula in formulas.items():
    det = sp.Matrix(entries(a, x, c, y, d, case)).det(method="berkowitz")
    assert sp.expand(det - formula) == 0

# Closed energies and the general inequality, against diagonalization
rng = np.random.default_rng(4)
smallest_lowering = np.inf
for s, xx, yy, dd in rng.uniform(0.05, 6, (2000, 4)):
    e_ring = energy(ham(s, xx, s, yy, dd, RING))
    e_open = energy(ham(s, xx, s, yy, dd, OPEN))
    f_ring = -2*dd - 2*np.sqrt(dd**2 + 2*s**2 + xx**2 + yy**2
                               + 2*np.sqrt((s*s - xx*yy)**2 + (xx*dd)**2))
    f_open = -2*np.hypot(dd, yy) - 2*np.sqrt(dd**2 + 2*s**2 + xx**2
                                          + 2*np.sqrt(s**4 + (xx*dd)**2))
    assert abs(e_ring - f_ring) < 1e-6 and abs(e_open - f_open) < 1e-6
    assert e_open <= e_ring + 1e-9
    smallest_lowering = min(smallest_lowering, e_ring - e_open)

# Worked example: rough round parameters
D, B, TEMP = 4.0, 3.0, 500.0


def path(t, case, dd=D, bonds=(B, B, B, B), linear=False, g=0):
    old, new = (1 - t, t) if linear else (np.cos(np.pi*t/2), np.sin(np.pi*t/2))
    oh, hc, cal, alo = bonds
    return ham(oh*old, hc*new, cal*old, alo*new, dd, case, g=g)


def rise(t, case, **kw):
    return energy(path(t, case, **kw)) - energy(path(0, case, **kw))


cases = {"two-bond ring": RING, "lone pair only": LONE_ONLY,
         "empty orbital only": EMPTY_ONLY, "both": OPEN, "phase-inverted ring": MOBIUS}
grid = np.linspace(0, 1, 201)
curves = {n: np.array([rise(t, k) for t in grid]) for n, k in cases.items()}
for curve in curves.values():
    assert abs(curve[-1] - curves["both"][-1]) < 1e-9
assert np.allclose(curves["lone pair only"], curves["empty orbital only"], atol=1e-9)
assert np.all(curves["both"] <= curves["lone pair only"] + 1e-9)
assert np.all(curves["lone pair only"] <= curves["two-bond ring"] + 1e-9)
assert curves["phase-inverted ring"][100] < curves["two-bond ring"][100]
for case in (RING, LONE_ONLY, EMPTY_ONLY, OPEN):
    for t in grid:
        levels = np.linalg.eigvalsh(path(t, case))
        assert levels[2] < 0 < levels[3]

print("site energy d (eV):", D, " full coupling b (eV):", B, " temperature (K):", TEMP)
print(f"reaction energy, all cases (eV): {curves['both'][-1]:.3f}")
for name, curve in curves.items():
    k = int(np.argmax(curve))
    print(f"{name}: rise at t=0.5 {curve[100]:.3f} eV, "
          f"highest rise {curve[k]:.3f} eV at t={grid[k]:.3f}")
print(f"smallest ring-minus-both energy, 2000 random cases (eV): {smallest_lowering:.2e}")

# Level crossing in the four active orbitals, equal site energies
overlaps = {}
for name, case in (("ring", RING), ("open chain", OPEN)):
    before, after = [np.linalg.eigh(path(t, case, dd=0)[:4, :4])[1][:, 1]
                     for t in (0.49, 0.51)]
    overlaps[name] = abs(before @ after)
    middle = np.linalg.eigvalsh(path(0.5, case, dd=0)[:4, :4])
    print(f"d=0, {name}: gap at t=0.5 {abs(middle[2]-middle[1]):.3f} eV, "
          f"HOMO overlap t=0.49/0.51 {overlaps[name]:.4f}")
    assert (abs(middle[2] - middle[1]) < 1e-9) == (name == "ring")
assert overlaps["ring"] < 1e-9 and overlaps["open chain"] > 0.99
for dd in (1.0, D):
    active_gap = np.linalg.eigvalsh(path(0.5, RING, dd=dd)[:4, :4])
    print(f"ring gap at t=0.5 for d={dd} eV: {active_gap[2]-active_gap[1]:.3f} eV")
print(f"gap at t=0.5 with both orbitals, d={D} eV: {gap(path(0.5, OPEN)):.3f} eV")

# Electron bookkeeping with both extra orbitals
populations = []
for t in (0, 0.5, 1):
    vec = np.linalg.eigh(path(t, OPEN))[1][:, :3]
    density = 2 * vec @ vec.T
    n = np.diag(density)
    populations.append(n)
    print(f"t={t}: electrons Oh {n[0]:.3f}, H {n[1]:.3f}, C {n[2]:.3f}, "
          f"Alh {n[3]:.3f}, Ale {n[4]:.3f}, Ol {n[5]:.3f}")
    print(f"t={t}: bond orders OH {density[0,1]:.3f}, AlC {density[2,3]:.3f}, "
          f"CH {density[1,2]:.3f}, AlO {density[4,5]:.3f}")
assert abs(populations[0][5] - 2) < 1e-9 and abs(populations[0][4]) < 1e-9
assert abs(populations[2][0] - 2) < 1e-9 and abs(populations[2][3]) < 1e-9

# Neglected effects: rise at t=0.5 for the ring and for the open case
REP, OVERLAP, HYBRID, ANGLE = 3.0, 0.25, 1.0, 75.0


def overlap_energy(t, case):
    h = path(t, case)
    return energy(h, np.eye(6) - OVERLAP / B * (h - np.diag(np.diag(h))))


for case in (RING, OPEN):
    assert abs(full_ci(path(0.5, case), 0) - energy(path(0.5, case))) < 1e-8
tilt = (np.cos(np.radians(ANGLE)), np.sin(np.radians(ANGLE)))
unequal = (4.0, B, 2.0, B)
effects = {
    f"repulsion U={REP} eV, full CI": [
        full_ci(path(0.5, k), REP) - full_ci(path(0, k), REP) for k in (RING, OPEN)],
    f"overlap {OVERLAP} per full bond": [
        overlap_energy(0.5, k) - overlap_energy(0, k) for k in (RING, OPEN)],
    f"same-atom hybrid coupling {HYBRID} eV": [
        rise(0.5, k, g=HYBRID) for k in (RING, OPEN)],
    f"angles {ANGLE} deg at O and Al": [rise(0.5, RING), rise(0.5, (tilt, tilt))],
    f"unequal couplings OH {unequal[0]}, AlC {unequal[2]} eV": [
        rise(0.5, k, bonds=unequal) for k in (RING, OPEN)],
    "linear path, no repulsion balance": [
        rise(0.5, k, linear=True) for k in (RING, OPEN)]}
print("Neglected effects, rise at t=0.5 (eV):")
for name, (ring_rise, open_rise) in effects.items():
    print(f"  {name}: ring {ring_rise:.3f}, both {open_rise:.3f}, "
          f"difference {ring_rise-open_rise:.3f}")
    assert open_rise < ring_rise

# Thermal weight of the barrier difference, and rough hydrogen tunnelling
kt = const.k * TEMP / const.e
difference = curves["two-bond ring"].max() - curves["both"].max()
wavenumber = 1000.0
ratio = const.h * const.c * wavenumber * 100 / (const.k * TEMP)
print(f"thermal energy kT (eV): {kt:.4f}")
print(f"difference of highest rises, ring minus both (eV): {difference:.3f}")
print(f"inverse Boltzmann factor of that difference: {np.exp(difference/kt):.3g}")
print(f"rough barrier wavenumber (1/cm): {wavenumber:.0f}, "
      f"Wigner tunnelling factor: {1 + ratio**2/24:.3f}")
print("success")
```

Running it gives:

```
site energy d (eV): 4.0  full coupling b (eV): 3.0  temperature (K): 500.0
reaction energy, all cases (eV): -1.578
two-bond ring: rise at t=0.5 0.143 eV, highest rise 0.427 eV at t=0.355
lone pair only: rise at t=0.5 -0.488 eV, highest rise 0.001 eV at t=0.080
empty orbital only: rise at t=0.5 -0.488 eV, highest rise 0.001 eV at t=0.080
both: rise at t=0.5 -0.592 eV, highest rise 0.000 eV at t=0.000
phase-inverted ring: rise at t=0.5 -0.906 eV, highest rise 0.000 eV at t=0.000
smallest ring-minus-both energy, 2000 random cases (eV): 5.32e-05
d=0, ring: gap at t=0.5 0.000 eV, HOMO overlap t=0.49/0.51 0.0000
d=0, open chain: gap at t=0.5 2.622 eV, HOMO overlap t=0.49/0.51 0.9999
ring gap at t=0.5 for d=1.0 eV: 0.980 eV
ring gap at t=0.5 for d=4.0 eV: 3.013 eV
gap at t=0.5 with both orbitals, d=4.0 eV: 3.771 eV
t=0: electrons Oh 1.555, H 0.445, C 1.555, Alh 0.445, Ale 0.000, Ol 2.000
t=0: bond orders OH 0.832, AlC 0.832, CH 0.000, AlO 0.000
t=0.5: electrons Oh 1.842, H 0.731, C 1.269, Alh 0.158, Ale 0.117, Ol 1.883
t=0.5: bond orders OH 0.446, AlC 0.446, CH 0.810, AlO 0.469
t=1: electrons Oh 2.000, H 1.000, C 1.000, Alh 0.000, Ale 0.200, Ol 1.800
t=1: bond orders OH 0.000, AlC 0.000, CH 1.000, AlO 0.600
Neglected effects, rise at t=0.5 (eV):
  repulsion U=3.0 eV, full CI: ring 0.616, both -0.629, difference 1.245
  overlap 0.25 per full bond: ring -0.026, both -0.599, difference 0.573
  same-atom hybrid coupling 1.0 eV: ring 0.270, both -0.529, difference 0.799
  angles 75.0 deg at O and Al: ring 0.143, both -0.545, difference 0.688
  unequal couplings OH 4.0, AlC 2.0 eV: ring 0.135, both -0.535, difference 0.670
  linear path, no repulsion balance: ring 2.257, both 1.951, difference 0.306
thermal energy kT (eV): 0.0431
difference of highest rises, ring minus both (eV): 0.427
inverse Boltzmann factor of that difference: 2.01e+04
rough barrier wavenumber (1/cm): 1000, Wigner tunnelling factor: 1.345
success
```
